# Dimension of Decoherence-Free Subspaces under Collective Noise

## The model and the statement

Consider a model row of $N$ semiconductor quantum dots. Each dot holds one electron in a fixed orbital, so the spins are labelled by their dots and the state space is $(\mathbb C^2)^{\otimes N}$, of dimension $2^N$. Every spin couples to the same fluctuating field. Let $s_a^{(i)}=\tfrac12\sigma_a^{(i)}$ with $a=x,y,z$, and let

$$J_a=\sum_{i=1}^{N}s_a^{(i)},\qquad [J_x,J_y]=iJ_z \text{ and cyclic},\qquad J^2=J_x^2+J_y^2+J_z^2 .$$

Spin operators are dimensionless here. The Hamiltonian of spins and environment is

$$H=\sum_a J_a\otimes B_a+\mathbb 1\otimes H_B ,\tag{1}$$

where the $B_a$ are environment operators with the unit of energy. A static uniform magnetic field is included as a constant part of the $B_a$.

**Definition.** A subspace $\mathcal C$ of the spin space is decoherence-free if every operator that couples to the environment acts on it as a number: $J_a|\psi\rangle=c_a|\psi\rangle$ for all $|\psi\rangle\in\mathcal C$, with $c_a$ the same for all states of $\mathcal C$.

On $\mathcal C$ the Hamiltonian (1) becomes $\mathbb 1\otimes(H_B+\sum_a c_aB_a)$. The evolution operator is then $\mathbb 1\otimes U_B(t)$, and the partial trace over the environment leaves the reduced spin state unchanged.

**The largest such subspace is the $J=0$ space.** Apply $[J_x,J_y]=iJ_z$ to a state of $\mathcal C$. The left side gives $c_xc_y-c_yc_x=0$, so $c_z=0$. The cyclic relations give $c_x=c_y=0$. Hence $J^2|\psi\rangle=0$. Conversely, if $J^2|\psi\rangle=0$, then

$$0=\langle\psi|J^2|\psi\rangle=\sum_a\lVert J_a|\psi\rangle\rVert^2 ,$$

so each $J_a$ annihilates $|\psi\rangle$. The problem is therefore to count the states with total spin zero.

Let $m_J$ be the number of spin-$J$ multiplets in the space of $N$ spins. The result is

$$m_J=\frac{(2J+1)\,N!}{\left(\frac N2+J+1\right)!\left(\frac N2-J\right)!},\qquad J=\tfrac N2,\tfrac N2-1,\dots\ge 0,\tag{2}$$

and, for even $N$, the decoherence-free dimension is

$$D_0=m_0=\frac{N!}{\left(\frac N2\right)!\left(\frac N2+1\right)!}.\tag{3}$$

## First derivation: counting magnetic quantum numbers

The operators $J_a$ are Hermitian and obey the angular-momentum algebra on a finite-dimensional space. The space therefore splits into multiplets,

$$(\mathbb C^2)^{\otimes N}\cong\bigoplus_J V_J\otimes\mathbb C^{m_J},\qquad J_a=\bigoplus_J J_a^{(J)}\otimes\mathbb 1 ,\tag{4}$$

where $V_J$ has dimension $2J+1$ and carries the spin-$J$ matrices $J_a^{(J)}$.

Let $W(M)$ be the number of independent states with $J_z=M$. We count it in two ways.

*In the product basis.* A product state with $k$ spins up has $M=k-N/2$. Choosing which spins are up gives

$$W(M)=\binom{N}{\frac N2+M},\tag{5}$$

with the binomial coefficient equal to zero when $M>N/2$.

*In the multiplet basis.* For $M\ge0$, a multiplet of spin $J'$ contributes one state with $J_z=M$ if $J'\ge M$ and none otherwise. The allowed values of $J'$ differ from $M$ by integers. Thus

$$W(M)=\sum_{J'\ge M}m_{J'} .$$

Set $M=J$, then $M=J+1$, and subtract. All terms except the one with $J'=J$ cancel:

$$m_J=W(J)-W(J+1)=\binom{N}{\frac N2+J}-\binom{N}{\frac N2+J+1}.\tag{6}$$

Both terms can be written over the common denominator $\left(\frac N2+J+1\right)!\left(\frac N2-J\right)!$:

$$m_J=\frac{N!\left[\left(\frac N2+J+1\right)-\left(\frac N2-J\right)\right]}{\left(\frac N2+J+1\right)!\left(\frac N2-J\right)!}.$$

The bracket equals $2J+1$, which gives (2). At the upper end $J=N/2$ the second term in the bracket is zero, in agreement with $W(N/2+1)=0$, and $m_{N/2}=1$. Setting $J=0$ gives (3).

## Second derivation: averaging over collective rotations

This route uses neither the counts $W(M)$ nor their difference. It obtains $D_0$ as the trace of a projector.

**The projector.** Write an element of $SU(2)$ as

$$g=\cos\theta\,\mathbb 1-i\sin\theta\;\mathbf n\cdot\boldsymbol\sigma,\qquad 0\le\theta\le\pi,\quad|\mathbf n|=1 .$$

It acts on the row of spins as $U(g)=g^{\otimes N}=e^{-2i\theta\,\mathbf n\cdot\mathbf J}$. Let $dg$ be the normalised invariant measure on the group, and define

$$P=\int dg\;U(g).$$

Invariance of the measure gives $U(h)P=P$ for every $h$, so $P$ maps every vector to one that no collective rotation changes. If $|\psi\rangle$ is already unchanged by all $U(g)$, then $P|\psi\rangle=|\psi\rangle$. Hence $P^2=P$, and the range of $P$ is the space of rotation-invariant vectors. Differentiating $U(g)|\psi\rangle=|\psi\rangle$ at the identity shows that invariant vectors are annihilated by every $J_a$; exponentiating shows the converse. The range is therefore the $J=0$ space, and

$$D_0=\operatorname{Tr}P=\int dg\,(\operatorname{Tr}g)^N .\tag{7}$$

**The measure.** The four real numbers $(\cos\theta,\;\mathbf n\sin\theta)$ form a unit vector in four dimensions, and multiplication by a group element rotates this vector. The invariant measure is therefore the uniform measure on the three-sphere, whose total volume is $2\pi^2$. Integration over the directions $\mathbf n$ gives $4\pi$, so a function of $\theta$ is averaged with

$$\frac{4\pi\sin^2\theta}{2\pi^2}\,d\theta=\frac2\pi\sin^2\theta\,d\theta .$$

Since $\operatorname{Tr}g=2\cos\theta$,

$$D_0=\frac2\pi\int_0^\pi\sin^2\theta\,(2\cos\theta)^N d\theta .\tag{8}$$

For odd $N$ the integrand changes sign under $\theta\to\pi-\theta$ and $D_0=0$.

**Other values of $J$.** The trace of the same rotation in one spin-$J$ multiplet is a geometric sum:

$$\chi_J(\theta)=\sum_{m=-J}^{J}e^{-2im\theta}=\frac{\sin[(2J+1)\theta]}{\sin\theta}.$$

With the measure above, the orthogonality of sines on $[0,\pi]$ gives

$$\frac2\pi\int_0^\pi\sin^2\theta\,\chi_J\chi_{J'}\,d\theta=\delta_{JJ'} .$$

A finite-dimensional unitary representation of $SU(2)$ is a direct sum of spin multiplets, so $(2\cos\theta)^N=\sum_{J'}m_{J'}\chi_{J'}(\theta)$. Projection onto $\chi_J$ yields

$$m_J=\frac2\pi\int_0^\pi\sin[(2J+1)\theta]\,\sin\theta\,(2\cos\theta)^N d\theta ,\tag{9}$$

which reduces to (8) at $J=0$.

**The integral.** Use

$$\sin\theta\,(2\cos\theta)^N=-\frac{1}{2(N+1)}\frac{d}{d\theta}(2\cos\theta)^{N+1}$$

and integrate (9) by parts. The boundary terms vanish because $2J+1$ is an integer. The result is

$$m_J=\frac{2J+1}{\pi(N+1)}\int_0^\pi\cos[(2J+1)\theta]\,(2\cos\theta)^{N+1}d\theta .\tag{10}$$

Expand the power as $(e^{i\theta}+e^{-i\theta})^n=\sum_r\binom nr e^{i(n-2r)\theta}$. For integers $0\le k\le n$ with $n-k$ even, integration over a full period and division by two give

$$\int_0^\pi\cos(k\theta)(2\cos\theta)^n d\theta=\pi\binom{n}{\frac{n-k}2}.$$

Here $n=N+1$ and $k=2J+1$, so

$$m_J=\frac{2J+1}{N+1}\binom{N+1}{\frac N2-J}
=\frac{(2J+1)\,N!}{\left(\frac N2+J+1\right)!\left(\frac N2-J\right)!}.$$

This is (2) again, and $J=0$ gives (3).

## What each route assumes

Both routes share the physical premises: $N$ labelled spins one half, and a coupling to the environment through $J_x$, $J_y$ and $J_z$ with equal weight for each spin. Neither uses a weak coupling, a short environment memory or a particular environment state.

The first route assumes:

- the commutation relations and Hermiticity of the $J_a$ on a finite-dimensional space, which give the multiplets and their ladders;
- one state for each $M$ from $-J$ to $J$ in a multiplet;
- the additivity of $J_z$, which turns the count of $W(M)$ into a choice of up spins.

It needs no group integral.

The second route assumes:

- that the $J_a$ generate a representation of the compact group $SU(2)$;
- a normalised invariant measure on that group;
- for $J>0$, the decomposition into multiplets and their characters.

For $J=0$ the projector and its trace suffice, and no decomposition into multiplets is needed.

## Encoded qubits for large $N$

A space of dimension $D_0$ has a capacity of $\log_2D_0$ qubits; the number of whole qubits that fit is the integer part. Write (3) as

$$D_0=\frac{1}{\frac N2+1}\binom{N}{N/2}.$$

Stirling's formula $n!\sim\sqrt{2\pi n}\,(n/e)^n$ gives $\binom{N}{N/2}\sim2^N\sqrt{2/(\pi N)}$. Therefore

$$D_0\sim\sqrt{\frac8\pi}\;\frac{2^N}{N^{3/2}},\qquad
\log_2D_0=N-\tfrac32\log_2N+\tfrac32-\tfrac12\log_2\pi+o(1).\tag{11}$$

The capacity per physical spin, $\log_2D_0/N$, tends to one. The constant in (11) is 0.674. The table compares the capacity with (11) after the $o(1)$ term has been dropped.

| $N$ | $D_0$ | $\log_2D_0$ | $N-\frac32\log_2N$ | with the constant |
|---|---|---|---|---|
| 4 | 2 | 1.00 | 1.00 | 1.67 |
| 8 | 14 | 3.81 | 3.50 | 4.17 |
| 16 | 1430 | 10.48 | 10.00 | 10.67 |
| 32 | 3.54 × 10⁷ | 25.08 | 24.50 | 25.17 |

## Collective dephasing

Let the environment couple through $J_z$ alone, so that $B_x=B_y=0$. The definition now requires a single eigenvalue $M$ of $J_z$. Each eigenspace is decoherence-free, with dimension $W(M)$ from (5). Successive binomial coefficients have the ratio

$$\binom N{k+1}\Big/\binom Nk=\frac{N-k}{k+1},$$

which exceeds one for $k<(N-1)/2$ and is below one for $k>(N-1)/2$. For even $N$ the largest decoherence-free subspace thus has $M=0$ and dimension $\binom{N}{N/2}$. This is larger than $D_0$ by the factor $N/2+1$, so the largest decoherence-free subspace for all three field components has $\log_2(N/2+1)$ qubits less capacity than that for dephasing alone.

A static random field shows the mechanism. Let $B_z=g\mu_Bb$, where $b$ is Gaussian with zero mean and standard deviation $\delta b$. The coherence between states with $J_z=M$ and $J_z=M'$ acquires the phase $-(M-M')g\mu_Bbt/\hbar$. Its average over $b$ multiplies the coherence by

$$\exp\left[-\tfrac12(M-M')^2\left(\frac{g\mu_B\,\delta b\,t}{\hbar}\right)^2\right].$$

For an assumed $g=$ 2 and an assumed $\delta b=$ 10⁻⁵ T, the model's coherence with $|M-M'|=1$ falls to $1/e$ after $\sqrt2\,\hbar/(g\mu_B\delta b)=$ 804 ns. Coherences with $M=M'$ keep their full value at all times.

## A qubit in four spins

For $N=4$, equation (3) gives $D_0=2$: one qubit in a decoherence-free subspace. For a pair of spins define

$$|S\rangle=\frac{|\!\uparrow\downarrow\rangle-|\!\downarrow\uparrow\rangle}{\sqrt2},\quad
|T_0\rangle=\frac{|\!\uparrow\downarrow\rangle+|\!\downarrow\uparrow\rangle}{\sqrt2},\quad
|T_+\rangle=|\!\uparrow\uparrow\rangle,\quad|T_-\rangle=|\!\downarrow\downarrow\rangle .$$

With the first factor for dots 1 and 2 and the second for dots 3 and 4, an orthonormal basis of the $J=0$ space is

$$|0_L\rangle=|S\rangle|S\rangle,\qquad
|1_L\rangle=\frac{|T_+\rangle|T_-\rangle-|T_0\rangle|T_0\rangle+|T_-\rangle|T_+\rangle}{\sqrt3}.$$

An exchange term $\mathbf s^{(i)}\cdot\mathbf s^{(j)}$ is a scalar under collective rotations. It commutes with every $J_a$ and maps the protected space into itself. In the basis $(|0_L\rangle,|1_L\rangle)$,

$$\mathbf s^{(1)}\cdot\mathbf s^{(2)}=\begin{pmatrix}-\frac34&0\\0&\frac14\end{pmatrix},\qquad
\mathbf s^{(2)}\cdot\mathbf s^{(3)}=\begin{pmatrix}0&\frac{\sqrt3}4\\\frac{\sqrt3}4&-\frac12\end{pmatrix}.$$

Their traceless parts generate rotations about two non-parallel axes. Sequences of such rotations produce every rotation of the encoded qubit, while the state stays in the $J=0$ space.

## A noiseless qubit in three spins

For odd $N$ the total spin is half-integer, so no $J=0$ state exists and full collective noise leaves no decoherence-free subspace. Protection is still possible in a subsystem. In the sector of spin $J$, equation (4) turns the Hamiltonian (1) into

$$H=\sum_aJ_a^{(J)}\otimes\mathbb 1_{m_J}\otimes B_a+\mathbb 1\otimes\mathbb 1_{m_J}\otimes H_B .$$

The evolution acts on $V_J$ and the environment and as the identity on $\mathbb C^{m_J}$. Tracing out $V_J$ and the environment leaves the reduced state of $\mathbb C^{m_J}$ unchanged. This factor is a noiseless subsystem of dimension $m_J$.

For $N=3$, equation (2) gives $m_{3/2}=1$ and $m_{1/2}=2$, and the dimensions add up to $4\cdot1+2\cdot2=8$. The $J=\frac12$ sector thus holds one noiseless qubit. Its two multiplets are, with the pair state for dots 1 and 2 and the last arrow for dot 3,

$$|0;\uparrow\rangle=|S\rangle|\!\uparrow\rangle,\qquad |0;\downarrow\rangle=|S\rangle|\!\downarrow\rangle,$$

$$|1;\uparrow\rangle=\sqrt{\tfrac23}\,|T_+\rangle|\!\downarrow\rangle-\sqrt{\tfrac13}\,|T_0\rangle|\!\uparrow\rangle,\qquad
|1;\downarrow\rangle=\sqrt{\tfrac13}\,|T_0\rangle|\!\downarrow\rangle-\sqrt{\tfrac23}\,|T_-\rangle|\!\uparrow\rangle .$$

The operators $J_a$ act on the arrow label with the same spin-one-half matrices in both multiplets and leave the label 0 or 1 alone. Collective noise can change the arrow and entangle it with the environment, but the reduced state of the qubit stored in the label 0 or 1 is preserved.